\section*{Appendix: Poisson statistics of nucleation in droplet dispersions}

\subsection*{Premises and conventions}

A dispersion contains $M$ liquid droplets of equal, known volume $V$. All droplets share one spatially uniform temperature $T(t)$. The undercooling is $u=T_m-T$, where $T_m$ is the equilibrium melting temperature, so $u$ is positive below $T_m$. The derivation rests on four premises.

\begin{enumerate}
\item In a liquid volume $V$, one nucleus forms during a short time $dt$ with probability $JV\,dt+o(dt)$, and more than one forms with probability $o(dt)$. The nucleation rate $J$, per unit volume and unit time, depends on the instantaneous temperature alone.
\item Nucleation events in disjoint time intervals are independent.
\item The first nucleus freezes its droplet, and freezing is recorded at the moment this nucleus forms.
\item Droplets are statistically independent; a frozen droplet does not trigger freezing in another.
\end{enumerate}

\subsection*{Poisson law and unfrozen fraction}

Consider first a counting process in which events continue at the rate $JV$ after the first one. This continuation leaves the time of the first event unchanged, and by premise 3 that time is the freezing time. Let $P_n(t)$ be the probability of $n$ events up to time $t$, and define
\begin{equation}
\Lambda(t)=V\int_0^t J\bigl(T(t')\bigr)\,dt' .
\label{eq:lambda}
\end{equation}
To have $n$ events at $t+dt$, the process either has $n$ at $t$ and adds none, or has $n-1$ at $t$ and adds one. Premises 1 and 2 therefore give, after division by $JV\,dt=d\Lambda$,
\begin{equation}
\frac{dP_0}{d\Lambda}=-P_0,\qquad
\frac{dP_n}{d\Lambda}=P_{n-1}-P_n\quad(n\ge 1),
\label{eq:master}
\end{equation}
with $P_0=1$ and $P_{n\ge1}=0$ at $\Lambda=0$. Put $P_n=Q_n e^{-\Lambda}$. Then $Q_0=1$ and $dQ_n/d\Lambda=Q_{n-1}$, and successive integration from zero yields $Q_n=\Lambda^n/n!$. Hence
\begin{equation}
P_n=\frac{\Lambda^n}{n!}\,e^{-\Lambda}.
\label{eq:poisson}
\end{equation}
A droplet is unfrozen if it has had no event. The expected unfrozen fraction is thus
\begin{equation}
f(t)=P_0(t)=\exp\left[-V\int_0^t J\,dt'\right],
\label{eq:survival}
\end{equation}
which at constant temperature becomes
\begin{equation}
f(t)=e^{-JVt}.
\label{eq:isothermal}
\end{equation}

\subsection*{Estimating the rate from an isothermal hold}

Let the dispersion be held at constant temperature for a time $\tau$, and write $\lambda=JV$. Droplet $i$ contributes an observed liquid time $\theta_i$, equal to its freezing time if it freezes before $\tau$ and to $\tau$ otherwise. Let $n_i=1$ in the first case and $n_i=0$ in the second. A frozen droplet contributes the probability density $\lambda e^{-\lambda\theta_i}$ to the likelihood, and an unfrozen one contributes the probability $e^{-\lambda\tau}$. With $N=\sum_i n_i$ and $\Theta=\sum_i\theta_i$, independence of the droplets gives
\begin{equation}
\mathcal L=\lambda^N e^{-\lambda\Theta},\qquad
\frac{d\ln\mathcal L}{d\lambda}=\frac{N}{\lambda}-\Theta .
\label{eq:likelihood}
\end{equation}
For $N\ge1$ the second derivative, $-N/\lambda^2$, is negative, so the likelihood has its maximum at
\begin{equation}
\hat J=\frac{N}{V\Theta}.
\label{eq:estimator}
\end{equation}

The error of this estimate follows from the identity
\begin{equation}
\frac{\hat J}{J}-1=\frac{\sum_i x_i}{\lambda\Theta},\qquad x_i=n_i-\lambda\theta_i .
\label{eq:error-identity}
\end{equation}
Set $s=\lambda t$ and $S=\lambda\tau$. The scaled freezing time $s$ has density $e^{-s}$, and a droplet survives the hold with probability $e^{-S}$. The mean of $x_i$ is
\begin{equation}
\langle x_i\rangle=\int_0^S(1-s)e^{-s}\,ds-Se^{-S}
=\bigl[se^{-s}\bigr]_0^S-Se^{-S}=0 ,
\label{eq:xmean}
\end{equation}
and its variance is
\begin{equation}
\langle x_i^2\rangle=\int_0^S(1-s)^2e^{-s}\,ds+S^2e^{-S}
=\bigl[-(s^2+1)e^{-s}\bigr]_0^S+S^2e^{-S}=1-e^{-S}\equiv p .
\label{eq:xvar}
\end{equation}
Here $p$ is the probability that a droplet freezes during the hold. The numerator in Eq.~(\ref{eq:error-identity}) therefore has standard deviation $\sqrt{Mp}$. Since $\langle x_i\rangle=0$, the mean of $\lambda\theta_i$ equals $\langle n_i\rangle=p$. By the law of large numbers, $\lambda\Theta/(Mp)$ and $N/(Mp)$ both tend to 1 as $M\to\infty$ at fixed $S>0$. The central limit theorem, applied to the numerator, then gives a normally distributed relative error with standard deviation
\begin{equation}
\frac{\delta J}{J}=\frac{1}{\sqrt{Mp}}\simeq\frac{1}{\sqrt N}
\qquad(M\to\infty).
\label{eq:relative-error}
\end{equation}
The number that sets the precision is the number of freezing events, not the number of droplets watched.

\subsection*{Cooling at constant rate}

Now let the dispersion start at $T_m$ and cool at the constant rate $q=-dT/dt>0$. Then $u=qt$ and $dt=du/q$, and Eq.~(\ref{eq:survival}) becomes
\begin{equation}
f(u)=\exp\left[-\frac{V}{q}\int_0^u J(u')\,du'\right]
=\exp\left[-\frac{V}{q}\int_T^{T_m}J\,dT'\right].
\label{eq:cooling}
\end{equation}
Taking the logarithm and differentiating inverts this relation:
\begin{equation}
J(u)=-\frac{q}{V}\,\frac{d\ln f}{du}.
\label{eq:inversion}
\end{equation}
The rate can thus be read from the unfrozen fraction without a prior choice of $J(u)$.

For a finite record, divide the undercooling axis into intervals of width $\Delta u$ in which $J$ is taken as constant. The droplets still liquid on entering interval $k$ undergo an isothermal hold of duration $\Delta u/q$. Equation~(\ref{eq:estimator}) then applies with the $N_k$ events and the total liquid time $\Theta_k$ of that interval, and the relative error tends to $1/\sqrt{N_k}$ for a large number of entering droplets.

\subsection*{Gumbel law for a log-linear rate}

Let $\ln J$ be linear in the undercooling for all $u\ge0$, with slope $b>0$:
\begin{equation}
J(u)=J_0e^{bu}.
\label{eq:loglinear}
\end{equation}
The integral in Eq.~(\ref{eq:cooling}) is then elementary, and
\begin{equation}
f(u)=\exp\bigl[-a(e^{bu}-1)\bigr],\qquad a=\frac{VJ_0}{qb}.
\label{eq:gompertz}
\end{equation}
The probability density of the freezing undercooling is
\begin{equation}
g(u)=-\frac{df}{du}=\frac{VJ(u)}{q}\,f(u).
\label{eq:density}
\end{equation}
Its logarithm has the derivatives
\begin{equation}
\frac{d\ln g}{du}=b-\frac{VJ}{q},\qquad
\frac{d^2\ln g}{du^2}=-\frac{bVJ}{q}<0 .
\label{eq:logderivative}
\end{equation}
For $a<1$ the first derivative is positive at $u=0$ and vanishes once at larger $u$. The density therefore has a single maximum, at the undercooling $u_*$ for which
\begin{equation}
VJ(u_*)=qb,\qquad u_*=\frac1b\ln\frac{qb}{VJ_0}=-\frac{\ln a}{b}.
\label{eq:peak}
\end{equation}
If the cooling rate is changed from $q_1$ to $q_2$ at fixed $V$, $J_0$ and $b$, with $a<1$ in both runs, the peak moves by $\ln(q_2/q_1)/b$.

Introduce $z=b(u-u_*)$. Since $ae^{bu}=e^z$, Eq.~(\ref{eq:gompertz}) reads
\begin{equation}
f=e^a\exp(-e^z),\qquad z\ge\ln a .
\label{eq:truncated}
\end{equation}
This is the Gumbel survival function $G=\exp(-e^z)$ conditioned on $u\ge0$. For $u\ge0$ one has $G\le e^{-a}$, so
\begin{equation}
0\le f-G=(e^a-1)G\le1-e^{-a}<a .
\label{eq:bound}
\end{equation}
For $u<0$, where $f=1$ and $G>e^{-a}$, the difference obeys the same bound. As $a\to0$ the distribution therefore converges uniformly to the Gumbel law
\begin{equation}
f=\exp\bigl[-e^{b(u-u_*)}\bigr].
\label{eq:gumbel}
\end{equation}
In the variable $u$ this is the Gumbel law of the minimum type. In the variable $T$, with $T_*=T_m-u_*$, the same expression is $\exp[-e^{-b(T-T_*)}]$, the cumulative distribution of the maximum type.

To find the moments, let $x=e^z$. By Eq.~(\ref{eq:truncated}), $x$ has density $e^{a-x}$ on $x>a$. The functions $|\ln x|^k e^{-x}$ are integrable on $(0,\infty)$ for $k=1,2$, so the first two moments of $z=\ln x$ converge as $a\to0$ to those computed with the density $e^{-x}$ on $x>0$. In this limit, for $w>-1$,
\begin{equation}
\langle e^{wz}\rangle=\int_0^\infty x^we^{-x}\,dx=\Gamma(1+w).
\label{eq:mgf}
\end{equation}
The first and second derivatives of $\ln\Gamma(1+w)$ at $w=0$ are the mean and variance of $z$. They equal $-\gamma$, with $\gamma$ Euler's constant, and $\sum_{k\ge1}k^{-2}=\pi^2/6$. Returning to $u=u_*+z/b$,
\begin{equation}
\langle u\rangle=u_*-\frac{\gamma}{b},\qquad
\sigma_u=\frac{\pi}{\sqrt6\,b}.
\label{eq:moments}
\end{equation}
The width of the freezing distribution thus gives $b$, and the peak condition then gives the rate at the peak, $J(u_*)=qb/V$.

\subsection*{Numerical illustration: a model dispersion of Sn droplets}

Consider $M=$ 1000 spherical Sn droplets of diameter 50~$\mu$m, with $V=\pi d^3/6$ for diameter $d$. The rate is modelled by Eq.~(\ref{eq:loglinear}) with an assumed slope $b=$ 0.5~K$^{-1}$ and an assumed value $J=$ 100~mm$^{-3}$\,s$^{-1}$ at $u=$ 100~K. The results below belong to this model.

In an isothermal hold at $u=$ 100~K the mean waiting time of a droplet is $1/(JV)=$ 153~s. After 100~s, Eq.~(\ref{eq:isothermal}) gives an unfrozen fraction of 0.520. The expected number of freezing events is $Mp=$ 480, and Eq.~(\ref{eq:relative-error}) gives a relative standard error in $J$ of 4.6\%.

In a separate run the liquid dispersion is cooled from $T_m$ at $q=$ 0.2~K\,s$^{-1}$. At the peak of the freezing distribution the rate is
\begin{equation}
J(u_*)=\frac{qb}{V}=1530\ \mathrm{mm^{-3}\,s^{-1}} .
\label{eq:illustration-rate}
\end{equation}
The log-linear law places this rate at $u_*=$ 105.5~K. The parameter that bounds the departure from the Gumbel law is $a=e^{-bu_*}$ with $bu_*=$ 52.7. Equation~(\ref{eq:moments}) then gives a mean freezing undercooling of 104.3~K and a standard deviation of 2.57~K. Cooling ten times faster moves the peak to an undercooling larger by 4.61~K and leaves the standard deviation, in the limit $a\to0$, unchanged.